Coulomb drag between two distant ballistic electron layers

Two electron layers lie parallel in a semiconductor, far enough apart that no electron crosses between them. A current driven through layer 1 produces a voltage along layer 2, although layer 2 carries no current. The Coulomb force transmits momentum across the gap, and the induced field measures the rate. How does this rate depend on the temperature T and the distance d?

**The model and the quantity sought**

Both layers have a parabolic band of mass m, two spin states and zero thickness. Layer i has density nᵢ, Fermi wavevector kᵢ = √(2πnᵢ), Fermi velocity vᵢ = ħkᵢ/m and Fermi energy Eᵢ = ħvᵢkᵢ/2. Its density of states is Nᵢ = m/(πħ²), and the dielectric constant is κ. In Gaussian units the bare interactions at wavevector q are

V₁₁ = V₂₂ = V = 2πe²/(κq),  V₁₂ = V e^(−qd).

The screening wavevectors are qᵢ = 2πe²Nᵢ/κ. For equal masses they coincide, but the labels help to trace factors.

The density response χᵢ is defined by δnᵢ = χᵢφᵢ, where φᵢ is the total potential energy in the layer. Its loss part is Aᵢ = −Im χᵢ, which is odd in ω and positive for ω > 0.

The electrons of layer 1 drift with velocity **u** as a rigidly shifted Fermi sea. This holds for an energy-independent relaxation time. Both layers have temperature T, and the mean free path is much longer than d, so the ballistic response applies at q ~ 1/d.

Let **F** be the force per area on layer 2. With electron charge −e, zero current in layer 2 requires −en₂ℰ₂ + F = 0, so ℰ₂ = F/(en₂). Since j₁ = −en₁u,

ρ₂₁ = ℰ₂/j₁ = −ρ_D,  ρ_D = F/(u n₁n₂e²).  (1)

The sign is negative because the dragged electrons are pushed along **u**. It remains to find F/u.

**First derivation: collisions between electrons**

Let layer 2 absorb momentum ħ**q** and energy ħω from layer 1. Its structure factor, per area and per energy, is

S₂(q,ω) = 2∫d²k/(2π)² f_k(1−f_{k+q}) δ(ε_{k+q}−ε_k−ħω).

For Fermi functions whose energies differ by ħω,

f_k(1−f_{k+q}) = (f_k−f_{k+q})[1+n(ω)],  n(ω) = 1/(e^(ħω/kT)−1).

The loss part of the response is

A(q,ω) = 2π∫d²k/(2π)² (f_k−f_{k+q}) δ(ε_{k+q}−ε_k−ħω),

so S₂ = (A₂/π)[1+n(ω)].

In the frame of layer 1 the frequency is ω′ = ω−**q**·**u**. That layer gives up energy, so its factor is S₁(−q,−ω′) = (A₁(q,ω′)/π)n(ω′), by the oddness of A and 1+n(−ω′) = −n(ω′). The golden rule with screened interlayer interaction U gives

**F** = ∫d²q/(2π)² ħ**q** (2π/ħ) ∫ħdω |U|² (A₁A₂/π²) n(ω′)[1+n(ω)].

Now average this with the expression obtained by reversing **q** and ω. The product A₁A₂ is unchanged, **q** changes sign, and the thermal factor becomes [1+n(ω′)]n(ω). The difference of the two thermal factors is n(ω′)−n(ω). Hence

**F** = (ħ/π)∫d²q/(2π)² **q** ∫dω |U|²A₁A₂[n(ω′)−n(ω)],  (2)

with ω running from −∞ to ∞. The bracket is already of first order in **u**:

n(ω′)−n(ω) ≈ −(**q**·**u**)∂n/∂ω = (**q**·**u**) ħ/[4kT sinh²(ħω/2kT)].

This requires ħu/d ≪ kT. Everything else may be taken at u = 0. Averaging over the direction of **q** turns **q**(**q**·**u**) into q²**u**/2. The frequency integrand is even, so twice the positive half suffices. Using d²q/(2π)² → q dq/(2π) and (1),

ρ_D = ħ²/(8π²e²n₁n₂kT) ∫₀^∞q³dq∫₀^∞dω |U|²A₁A₂/sinh²(ħω/2kT).  (3)

The drag is governed by the product of the two layers' loss functions.

At low temperature, f_k−f_{k+q} ≈ ħωδ(ε−E_F). For q ≪ k_F the energy transfer is ħv_Fq cosθ, so

A = πNħω∫₀^(2π)(dθ/2π) δ(ħv_Fq cosθ−ħω) = Nω/√(v_F²q²−ω²),  |ω| < v_Fq.  (4)

Two angles satisfy the delta function, which supplies a factor 2. For ω ≪ v_Fq this becomes A = Nω/(v_Fq).

The screened interaction follows from a unit source in layer 2. The potentials obey

(1−χ₁V)φ₁ − χ₂V₁₂φ₂ = V₁₂,
−χ₁V₁₂φ₁ + (1−χ₂V)φ₂ = V.

Solving for φ₁, the terms containing χ₂V in the numerator cancel:

U = V₁₂/[(1−χ₁V)(1−χ₂V)−χ₁χ₂V₁₂²].

In the static limit χᵢ = −Nᵢ for q < 2kᵢ, and NᵢV = qᵢ/q. Thus

U = (2πe²/κ) q e^(−qd)/[(q+q₁)(q+q₂)−q₁q₂e^(−2qd)].  (5)

For qᵢd ≫ 1 the denominator tends to q₁q₂(1−e^(−2qd)), and

U = πe²q/[κq₁q₂ sinh(qd)].

Since (2πe²/κ)² = q₁q₂/(N₁N₂), this means

U² = q²/[4N₁N₂q₁q₂ sinh²(qd)].

Two integrals remain. Expand 1/sinh²x = 4Σ_{r≥1} r e^(−2rx) and integrate term by term:

∫₀^∞x²/sinh²x dx = Σ1/r² = π²/6,
∫₀^∞x³/sinh²x dx = (3/2)Σ1/r³ = (3/2)ζ(3).

With x = ħω/(2kT), the frequency integral of ω²/sinh² is (2kT/ħ)³π²/6 = (4π²/3)(kT/ħ)³. One power of T cancels against the prefactor, leaving T². The factor 1/q² from A₁A₂ turns q³dq into q dq, so the wavevector integral is

∫q dq U² = (3/2)ζ(3)/(4N₁N₂q₁q₂d⁴).

Therefore

ρ_D = [ħ²/(8π²e²n₁n₂kT)] [N₁N₂/(v₁v₂)] (4π²/3)(kT/ħ)³ · 3ζ(3)/(8N₁N₂q₁q₂d⁴)
 = ζ(3)(kT)²/(16ħe²n₁n₂v₁v₂q₁q₂d⁴).

Finally nᵢvᵢ = (kᵢ²/2π)(2Eᵢ/ħkᵢ) = kᵢEᵢ/(πħ), which gives

ρ_D = (ħ/e²)(π²ζ(3)/16)(kT)²/(E₁E₂k₁k₂q₁q₂d⁴).  (6)

The conditions are kᵢd ≫ 1, qᵢd ≫ 1 and kT ≪ ħvᵢ/d.

**Second derivation: fluctuating charges**

This route follows charge fluctuations instead of collisions. Let sᵢ be the spontaneous density fluctuation of layer i, so that

δnᵢ = sᵢ + χᵢφᵢ.

The sources s₁ and s₂ are independent. The fluctuation–dissipation theorem in each layer's own frame gives their symmetrized spectra, per area and with measure dω/2π:

C₁ = ħA₁coth(ħω′/2kT),  C₂ = ħA₂coth(ħω/2kT).

The mean force on layer 2 is −⟨δn₂∇φ₂⟩. A Fourier component contributes the real part of −i**q**⟨δn₂*φ₂⟩, so

**F** = ∫d²q/(2π)²∫dω/2π **q** Im⟨δn₂*φ₂⟩.

Electrostatics also relates the densities to the potentials, through the inverse of the interaction matrix: δn₁ = g₀φ₁+gφ₂ and δn₂ = gφ₁+g₀φ₂, with

g₀ = 1/[V(1−e^(−2qd))],  g = −1/[2V sinh(qd)] = −κq/[4πe² sinh(qd)].

The g₀ term in δn₂ multiplies |φ₂|², which is real and gives no force. Hence Im⟨δn₂*φ₂⟩ = g Im⟨φ₁*φ₂⟩.

Strong screening now supplies a small parameter. From φᵢ = (δnᵢ−sᵢ)/χᵢ, the ratios g₀/N and g/N are of order 1/(qᵢd) for q ~ 1/d. To lowest order φᵢ = −sᵢ/χᵢ, and the two potentials are uncorrelated. At first order φ₁ acquires gφ₂/χ₁ and φ₂ acquires gφ₁/χ₂. The g₀ corrections stay within one layer and create no correlation at this order. Thus

⟨φ₁*φ₂⟩ = g[C₂/(χ₁*|χ₂|²) + C₁/(χ₂|χ₁|²)].

Because Im(1/χ₁*) = −A₁/|χ₁|² and Im(1/χ₂) = A₂/|χ₂|²,

Im⟨φ₁*φ₂⟩ = g(A₂C₁−A₁C₂)/|χ₁χ₂|².

The first term is the force on layer 2 due to fluctuations born in layer 1; the second is the back-action of those born in layer 2. Since coth(ħω/2kT) = 1+2n(ω),

**F** = (ħ/π)∫d²q/(2π)² **q**∫dω g²A₁A₂[n(ω′)−n(ω)]/|χ₁χ₂|².  (7)

The bracket vanishes at u = 0, as equilibrium demands. At low frequency |χᵢ| = Nᵢ and Aᵢ = Nᵢω/(vᵢq). Integration by parts gives

∫ω²(−∂n/∂ω)dω = 4∫₀^∞ωn dω = (2π²/3)(kT/ħ)²,

where the integral on the left covers both signs of ω. The angular average again supplies q²u/2, so

F = u(kT)²/(6ħN₁N₂v₁v₂) ∫₀^∞q g²dq.

With (κ/4πe²)² = N₁N₂/(4q₁q₂), the last integral is 3ζ(3)N₁N₂/(8q₁q₂d⁴). Hence

F = uζ(3)(kT)²/(16ħv₁v₂q₁q₂d⁴),

and (1) reproduces (6).

**What each derivation assumes**

The first derivation needs electron states with Fermi occupations and treats the interlayer interaction to second order. The screened U is put into the golden rule as an additional step. In return, (3) and (5) remain usable when qᵢd is only moderately large.

The second derivation needs no individual collisions. It assumes linear response, independent sources and local equilibrium in each moving frame. Screening follows from the equations for the charge. The expansion used here requires qᵢd ≫ 1, but it is only a shortcut: solving the same linear equations exactly gives Im⟨δn₂*φ₂⟩ = |U|²(A₂C₁−A₁C₂), which reproduces (2) for any qᵢd. Both derivations assume a rigid drift and omit tunnelling and phonons.

The second form also shows what happens near ω = v_Fq. With static screening and equal layers, the integral of A₁A₂ from (4) diverges logarithmically there; the exact response is finite, because the recoil term ħq²/2m dropped in (4) rounds the edge already at T = 0, and finite temperature rounds it further. In (7), the dynamic response is χ = −N[1+iω/√(v_F²q²−ω²)], from which

A/|χ|² = ω√(v_F²q²−ω²)/(Nv_F²q²).

This vanishes at the edge. For equal layers the integrand is the low-frequency one times 1−ω²/(v_F²q²), so in this strongly screened limit the correction lowers the drag. Its relative size is (kTd/ħv_F)² times a logarithm, because ∫x dx/sinh²x is cut off at x ~ kTd/(ħv_F).

**How slowly the d⁻⁴ law is reached**

Keep the first correction in q/qᵢ to the denominator of (5):

U² ≈ U₀²[1−2q(1/q₁+1/q₂)/(1−e^(−2qd))],

where U₀ is the strongly screened form. Using 1/(1−e^(−2x)) = (1+coth x)/2, the required integral is

∫₀^∞x⁴dx/[sinh²x(1−e^(−2x))] = ½[3ζ(4)+3ζ(3)].

The first term comes from the series for 1/sinh²x; the second from one integration by parts. Dividing by (3/2)ζ(3), the relative change of ρ_D is

−2(1/q₁+1/q₂)[1+ζ(4)/ζ(3)]/d.

For q₁ = q₂ = q_s this equals the first-order effect of replacing d by d+ℓ, with ℓ = [1+ζ(4)/ζ(3)]/q_s. The coefficient is large: the reduction is about 7.6/(q_sd).

A test of the limit used (3) with the finite-temperature response and dynamic screening, for densities 2 × 10¹¹ and 3 × 10¹¹ cm⁻², d = 5 μm and T = 0.1 mK. The result was 0.9923 times (6), as the first-order correction predicts to that precision. Doubling T and d separately gave exponents 2.000 and −3.994.

**A GaAs double layer**

Take m = 0.067 electron masses and κ = 12.9, which are rough GaAs values, with 2 × 10¹¹ cm⁻² in each layer, d = 50 nm and T = 1 K. Then k_Fd = 5.605, q_sd = 9.815 and E_F/k = 82.92 K. In ohms, ħ/e² is 4108 Ω, so (6) gives

ρ_D = 4108 Ω × 0.7415 × (1/82.92)²/(5.605² × 9.815²) = 1.46 × 10⁻⁴ Ω = 0.146 mΩ.

The temperature condition is well met, since ħv_F/(kd) = 29.6 K. The screening condition is not. Complete static screening multiplies the law by 0.52; the shifted distance, with ℓ = 9.7 nm, gives 0.49. In the low-temperature limit, with static screening and fixed density, the local exponent of d is −3.4 at 50 nm and −3.96 at 1000 nm. The second value does not apply at 1 K, because ħv_F/(kd) is only 1.5 K at that distance.

The complete static screening value, at small q/k_F, is 0.077 mΩ. The full response, which keeps finite q/k_F and finite ω/(v_Fq), raises it to 0.081 mΩ (thermal broadening of the response itself accounts for only about 0.2%), and dynamic screening lowers that to 0.077 mΩ. In this last description ρ_D/T² at 1 K is 1.4% below its value at 0.1 K; at 5 K it is 14% below.

For an assumed mobility of 10⁶ cm²/Vs and isotropic scattering, the mean free path is 7.4 μm, much longer than d, so the ballistic assumption is sound. Zero thickness is not: for 15 nm wells with infinite walls and centres 50 nm apart, the static drag rises by a factor 1.43. Exchange, estimated crudely through the Hartree–Fock compressibility, raises it by 1.40. That exchange factor is for zero thickness; a finite well weakens exchange, and the two effects taken together give a factor of about 1.8. The drag thus nearly doubles, so 0.08 mΩ is only an order-of-magnitude guide to the Coulomb drag in a real device.

Tunnelling through a 0.25 eV barrier between the wells carries a factor of about 10⁻²⁰ if the well mass is used in the barrier; a heavier barrier mass near 0.092 lowers it to about 10⁻²³. Exchange of longitudinal phonons through the deformation potential at 1 K is estimated at 1% of the Coulomb drag, for a deformation potential of 8 eV and a phonon path of 100 μm. This counts a single phonon exchange, which scales as the fourth power of the deformation potential, so 13 eV, a value also used for GaAs, would give about 7% at this order. Repeated exchange and interference with the Coulomb amplitude raise these shares to about 1.2% and 10%. Piezoelectric coupling to transverse phonons is not included in these figures and is not small beside them: a rough angle-averaged estimate with eh₁₄ = 1.2 to 1.4 eV/nm and a sound speed of 3.3 km/s gives a further 2 to 5%. None of these shares should be carried over to higher temperatures. The remaining inputs and intermediate values are in the numerical output below.

Table of computed values

```
force test, relative difference: 2.9e-08
response test, relative difference: 3.7e-14
integrals I2, I3, I4: 1.64493, 1.80309, 3.42657
limit test: n1, n2 = 2.0e+11, 3.0e+11 cm^-2
limit test: d = 5.0 um, T = 0.10 mK
limit test: full/law = 0.99230, first order 0.99226
limit test: T exponent 1.99999, d exponent -3.99445
GaAs inputs: m/m_e = 0.067, kappa = 12.9
density per layer = 2.00e+11 cm^-2, d = 50 nm, T = 1.0 K
mobility = 1.0e+06 cm2/Vs, well width = 15 nm
hbar/e^2 = 4108.24 ohm
kF = 0.1121 1/nm, screening wavevector = 0.1963 1/nm
kF*d = 5.605, qs*d = 9.815, r_s = 1.238
EF = 7.146 meV, EF/k = 82.92 K
hbar*vF/(k*d) = 29.59 K
mean free path = 7.38 um
single-layer resistivity = 31.21 ohm
rho_D, asymptotic law = 0.14638 mohm = 1.4638e-04 ohm
complete static screening / law = 0.5228
shifted-distance estimate / law = 0.4926
distance shift = 9.681 nm
rho_D, complete static screening, small q/kF = 0.07652 mohm
rho_D, full response, static screening = 0.08097 mohm
rho_D, full response, dynamic screening = 0.07740 mohm
mesh doubling shift of the last value = -5.1e-12 (relative)
d = 50 nm: static/law = 0.5228, local d exponent = -3.448
d = 200 nm: static/law = 0.8321, local d exponent = -3.826
d = 1000 nm: static/law = 0.9624, local d exponent = -3.962
dynamic rho_D/T^2, 1 K over 0.1 K = 0.9857
dynamic rho_D/T^2, 5 K over 0.1 K = 0.8580
finite well width: static drag times 1.4261
exchange: inverse compressibility ratio = 0.4426
exchange: static drag times 1.3974
barrier = 0.25 eV, log10(tunnel factor) = -20.2
phonon inputs: deformation potential 8.0 eV, sound 5.2 km/s
phonon inputs: mass density 5.3 g/cm3, path 100 um
phonon-exchange drag estimate = 0.0008 mohm
phonon estimate / dynamic Coulomb drag = 0.010
phonon mesh doubling shift = -6.2e-06 (relative)
```
